# The complex Scarf II well: a series of levels lost in continuation

Continuing the level formula of the real Scarf II well to an imaginary odd term can give a wrong spectrum, because solutions rejected as non-normalisable in the real well can be bound states of the complex one.

## The well and its polynomial solutions

With $\hbar^2/2m=1$ and a dimensionless coordinate $x$ on the whole line, let

$$H=-\frac{d^2}{dx^2}+V(x),\qquad V(x)=-V_1\,\mathrm{sech}^2x-iV_2\,\mathrm{sech}\,x\,\tanh x ,\tag{1}$$

with $V_1>0$. The complex well has real $V_2$. The reflection $x\to-x$ reverses the sign of $V_2$, so we take $V_2\ge0$; for a negative coupling, read $|V_2|$ in the level formulas.

A level is an eigenvalue $E=-\kappa^2$ with a square-integrable eigenfunction. Since $V$ decays exponentially, a level requires $\mathrm{Re}\,\kappa>0$ and a solution that falls as $e^{-\kappa|x|}$ at both ends. Square roots are principal values, so the root of a negative number lies on the positive imaginary axis.

The remaining steps of this section hold for any complex $V_2$. Define

$$\phi(x)=(\mathrm{sech}\,x)^{s-1/2}\,e^{ib\theta(x)},\qquad \theta(x)=\arctan(\sinh x).\tag{2}$$

Then $\phi'/\phi=-(s-\tfrac12)\tanh x+ib\,\mathrm{sech}\,x$, and a second differentiation gives

$$\frac{\phi''}{\phi}=(s-\tfrac12)^2-\left(s^2+b^2-\tfrac14\right)\mathrm{sech}^2x-2isb\,\mathrm{sech}\,x\,\tanh x .$$

The terms that depend on $x$ reproduce $V$ if $s^2+b^2=V_1+\tfrac14$ and $2sb=V_2$. Adding and subtracting these conditions gives $(s+b)^2=p^2$ and $(s-b)^2=q^2$, where

$$p=\sqrt{\tfrac14+V_1+V_2},\qquad q=\sqrt{\tfrac14+V_1-V_2}.\tag{3}$$

There are four solutions:

$$(s,b)=\pm(s_+,s_-),\quad \pm(s_-,s_+),\qquad s_\pm=\tfrac12(p\pm q).\tag{4}$$

For any of them, put $\psi=\phi\,f(y)$ with $y=i\sinh x$. The equation $H\psi=E\psi$ becomes

$$(1-y^2)f''+2\left[b+(s-1)y\right]f'-(s-\tfrac12)^2f=Ef .\tag{5}$$

The left side maps $y^k$ to $-(s-k-\tfrac12)^2y^k$ plus lower powers. A polynomial solution of degree $n$ therefore has

$$E=-\kappa^2,\qquad \kappa=s-n-\tfrac12 .\tag{6}$$

Because $\theta$ is bounded, $|\psi|$ behaves as $e^{-\mathrm{Re}\,\kappa\,|x|}$ at both ends. The solution is normalisable if and only if

$$\mathrm{Re}\,s>n+\tfrac12 .\tag{7}$$

Under this condition the diagonal coefficients for $k<n$ differ from the one for $k=n$, so the triangular equations for the polynomial can be solved. The first two polynomials are $f=1$ and $f=(s-1)y+b$.

## A wrong attempt

**The following argument is wrong, and so is its conclusion.**

**Line 1.** Start from $V_2=iU$ with $U$ real. The potential is then the real Scarf II well, $-V_1\,\mathrm{sech}^2x+U\,\mathrm{sech}\,x\tanh x$, and $q=p^*$.

**Line 2.** The four values of $s$ are $\pm\mathrm{Re}\,p$ and $\pm i\,\mathrm{Im}\,p$. Three of them have no positive real part and fail (7) for every $n$. The remaining one, $s_+=\mathrm{Re}\,p$, gives the levels of the real well, $E_n=-(n+\tfrac12-s_+)^2$ with $n+\tfrac12<s_+$.

**Line 3.** This energy is analytic in $V_2$ away from the branch points of $p$ and $q$. Let $V_2$ become real, keep the series that survived line 2, and take it as the whole spectrum:

$$E_n=-\left(n+\tfrac12-\frac{p+q}{2}\right)^2,\quad n+\tfrac12<\mathrm{Re}\,\frac{p+q}{2},\quad\text{and no other levels.}\qquad\textbf{(wrong)}\tag{8}$$

**Line 4.** For $V_2>V_1+\tfrac14$ we have $q=i|q|$, so $\kappa_n=\tfrac12p-n-\tfrac12+\tfrac i2|q|$ and

$$\mathrm{Im}\,E_n=-|q|\,\mathrm{Re}\,\kappa_n<0 .$$

The attempt concludes, wrongly, that beyond this coupling every bound state has its energy in the lower half-plane.

## The symptom

For real $V_2$ the potential obeys $V(-x)^*=V(x)$, which is invariance under the combined reflection and complex conjugation, PT. Conjugating and reflecting $H\psi=E\psi$ shows that $\psi(-x)^*$ is an eigenfunction with eigenvalue $E^*$. It has the same norm as $\psi$. The set of levels must therefore be symmetric about the real axis.

For $V_2>V_1+\tfrac14$ and $p>1$, the list (8) contains at least one level below the real axis and none above it, so it cannot be the spectrum. Choosing the other branch, $q=-i|q|$, moves every listed level above the axis and violates the symmetry in the same way.

For $V_2<V_1+\tfrac14$ the listed levels are real and pass this test, but a counterexample shows that the list can still be incomplete. Take $V_1=V_2=3$, so that $p=\tfrac52$ and $q=\tfrac12$. Equation (8) gives the single level $E=-1$. Yet (2) with $s=1$ and $b=\tfrac32$ gives

$$\psi=(\mathrm{sech}\,x)^{1/2}e^{3i\theta/2},\qquad H\psi=-\tfrac14\psi,\qquad \int_{-\infty}^{\infty}|\psi|^2dx=\pi .$$

This is a bound state that (8) lacks.

## The faulty line

The fault is in line 3. Equations (5) and (6) are analytic in the parameters and survive continuation. Condition (7) is an inequality on a real part, and its outcome can change along the way. Line 3 carries over the rejection of three values of $s$ without testing them again.

The value that changes status is $s_-=(p-q)/2$. In the real well it is $i\,\mathrm{Im}\,p$, and the corresponding polynomial solutions grow at infinity. In the complex well it is real and non-negative for $V_2\le V_1+\tfrac14$, and it has real part $p/2$ beyond. Once this real part exceeds $\tfrac12$, a second series of solutions is normalisable. Every entry of (8) is a level; the false part is the claim that there are no others, and line 4 inherits it.

## The mended derivation

To obtain a complete list, we impose decay at both ends for arbitrary $\kappa$ with $\mathrm{Re}\,\kappa>0$, without assuming that $f$ is a polynomial. Take $(s,b)=(s_+,s_-)$ and set $u=(1-y)/2$. Equation (5) becomes the hypergeometric equation

$$u(1-u)f_{uu}+\left[C-(A+B+1)u\right]f_u-ABf=0,$$

$$A=\tfrac12-s+\kappa,\qquad B=\tfrac12-s-\kappa,\qquad C=1-s-b .$$

The real $x$ axis maps to the line $\mathrm{Re}\,u=\tfrac12$, which passes between the singular points $0$ and $1$. The end $x\to+\infty$ lies in the lower half of the $u$ plane and the end $x\to-\infty$ in the upper half. At either end $\psi$ falls as $e^{-\kappa|x|}$ when $f$ is proportional to

$$f_\infty=(-u)^{-A}\,F(A,A-C+1;1+2\kappa;1/u),$$

where $F$ is the Gauss hypergeometric function. For non-integer $C$, two independent solutions that are analytic along the whole line are

$$g_1=F(A,B;C;u),\qquad g_2=u^{1-C}F(A-C+1,B-C+1;2-C;u).$$

Their Wronskian with respect to $u$ is $(1-C)\,u^{-C}(1-u)^{C-A-B-1}$. Kummer's connection formula expresses $f_\infty$ in the lower and upper half-planes, and thus the solutions $f_R$ and $f_L$ that decay on the right and on the left, as

$$f_R=K_1g_1+e^{i\pi(1-C)}K_2g_2,\qquad f_L=K_1g_1+e^{-i\pi(1-C)}K_2g_2,$$

$$K_1=\frac{\Gamma(1-C)\,\Gamma(1+2\kappa)}{\Gamma(A-C+1)\,\Gamma(1-B)},\qquad K_2=\frac{\Gamma(C-1)\,\Gamma(1+2\kappa)}{\Gamma(A)\,\Gamma(C-B)} .$$

The Wronskian of $f_R$ and $f_L$ is $-2i\sin(\pi C)K_1K_2$ times that of $g_1$ and $g_2$. With the reflection formula $\Gamma(C)\Gamma(1-C)=\pi/\sin\pi C$ it becomes

$$f_R\frac{df_L}{du}-f_L\frac{df_R}{du}=\frac{2\pi i\,\Gamma(1+2\kappa)^2\;u^{-C}(1-u)^{C-A-B-1}}{\Gamma(\kappa+\frac12-s_+)\,\Gamma(\kappa+\frac12+s_+)\,\Gamma(\kappa+\frac12-s_-)\,\Gamma(\kappa+\frac12+s_-)} .\tag{9}$$

Both sides are continuous in the parameters, so (9) also holds for integer $C$.

A level occurs when the two decaying solutions are proportional, that is, when (9) vanishes. For $\mathrm{Re}\,\kappa>0$ the numerator is finite and nonzero, so the zeros are the poles of the four gamma functions in the denominator. These lie at $\kappa=s-n-\tfrac12$, with $n=0,1,2,\dots$ and $s$ one of the four values in (4). The polynomial solutions that satisfy (7) therefore exhaust the levels. For $V_2=iU$ this confirms line 2.

For real $V_2\ge0$ we have $p\ge\mathrm{Re}\,q\ge0$. The values $-s_+$ and $-s_-$ then fail (7), while both $s_+$ and $s_-$ have to be kept. The complete set of levels is

$$\boxed{E_n^\pm=-\left(n+\tfrac12-\frac{p\pm q}{2}\right)^2,\qquad n=0,1,2,\dots,\qquad n+\tfrac12<\mathrm{Re}\,\frac{p\pm q}{2}}\tag{10}$$

with the inequality applied to each sign separately. Writing $\kappa_n^\pm=s_\pm-n-\tfrac12$, we distinguish three cases.

- For $V_2<V_1+\tfrac14$, both $p$ and $q$ are real, and all levels are real.
- At $V_2=V_1+\tfrac14$, $q$ vanishes and the series coincide. Each level is a double zero of (9) with a single eigenfunction, because the solution decaying at one end is unique up to a factor. Such a coalescence is called an exceptional point.
- For $V_2>V_1+\tfrac14$, both series obey the same condition $n+\tfrac12<p/2$, and $\mathrm{Im}\,E_n^\pm=\mp|q|\,\mathrm{Re}\,\kappa_n^\pm$. The levels form conjugate pairs, as PT symmetry requires, and (8) contains half of them.

The onset of the error follows from (10). Let $V_1>\tfrac14$. The quantity $\mathrm{Re}(p-q)$ increases with $V_2$. At $V_2=\sqrt{V_1}$ we have $p=\sqrt{V_1}+\tfrac12$ and $q=\sqrt{V_1}-\tfrac12$, so that $p-q=1$. The minus series therefore has members if and only if

$$V_2>\sqrt{V_1}.\tag{11}$$

Up to this coupling (8) is complete. Above it (8) omits levels, except at the isolated couplings where $q$ is an integer and $\kappa_n^-=\kappa_{n+q}^+$, so that the minus series repeats levels of the plus series.

## The size of the error in a slab guide pumped on one side

We model a graded AlGaAs slab guide as a linear, isotropic, non-magnetic medium, unbounded in the transverse coordinate $X$, with relative permittivity

$$\varepsilon(X)=N_b^2+\Delta_1\,\mathrm{sech}^2\frac Xw+i\Delta_2\,\mathrm{sech}\frac Xw\,\tanh\frac Xw .$$

The even term represents the composition grading. With time dependence $e^{-i\omega t}$, a negative imaginary part of $\varepsilon$ is gain. The odd term with $\Delta_2>0$ thus represents gain on the pumped side $X<0$ and, by assumption, mirror-image absorption on the other side.

A transverse electric wave travelling along $Z$ has the field $\mathcal E(X)\,e^{i(\beta Z-\omega t)}$, polarised along the layers, and obeys

$$\frac{d^2\mathcal E}{dX^2}+\left(k_0^2\varepsilon-\beta^2\right)\mathcal E=0,\qquad k_0=\frac{2\pi}{\lambda},$$

where $\lambda$ is the vacuum wavelength. With $x=X/w$ this is the eigenvalue problem of (1), with

$$V_1=(k_0w)^2\Delta_1,\qquad V_2=(k_0w)^2\Delta_2,\qquad N_{\rm eff}\equiv\frac{\beta}{k_0}=\sqrt{N_b^2+\frac{\kappa^2}{(k_0w)^2}} .\tag{12}$$

Levels are guided modes. The power in one mode varies as $e^{GZ}$, with modal gain $G=-2k_0\,\mathrm{Im}\,N_{\rm eff}$.

At a wavelength of 850 nm we assume a background index $N_b$ = 3.4, a width $w$ = 2 µm and a grading amplitude $\Delta_1$ = 0.015. These are parameters of the model, and the results below belong to the model and not to the material. They give $V_1$ = 3.28. By (11), the minus series sets in at $\Delta_2$ = 0.00828, and the levels turn complex beyond $\Delta_2$ = 0.0161.

We assume two pump strengths, one on each side of the latter value. For $\Delta_2$ = 0.014, equation (3) gives $p$ = 2.57 and $q$ = 0.685. For $\Delta_2$ = 0.02, it gives $p$ = 2.81 and an imaginary $q$ of modulus 0.918. The table lists all guided modes from (10) and (12).

| $\Delta_2$ | Mode $(n,\pm)$ | $\kappa$ | $\mathrm{Re}\,N_{\rm eff}-N_b$ | $G$ (cm⁻¹) | Found by (8)? |
|---|---|---|---|---|---|
| 0.014 | $(0,+)$ | 1.13 | 8.52 × 10⁻⁴ | 0 | yes |
| 0.014 | $(0,-)$ | 0.441 | 1.31 × 10⁻⁴ | 0 | no |
| 0.014 | $(1,+)$ | 0.126 | 1.06 × 10⁻⁵ | 0 | yes |
| 0.02 | $(0,+)$ | 0.905 + 0.459 i | 4.10 × 10⁻⁴ | −82.7 | yes |
| 0.02 | $(0,-)$ | 0.905 − 0.459 i | 4.10 × 10⁻⁴ | 82.7 | no |

**Weaker pumping.** The attempt finds two guided modes where there are three. The missing mode lies between the other two in effective index, and its field decays over a length $w/\kappa$ = 4.53 µm. The beat length of the two modes of highest index is $\lambda$ divided by their index difference. It is 1.18 mm, whereas the attempt pairs the wrong modes and gives 1.01 mm, too short by 14 percent.

**Stronger pumping.** The attempt finds one guided mode, which is attenuated, and misses the amplified one. For the missing mode $s=(p-i|q|)/2$ and $b=(p+i|q|)/2$, so (2) gives

$$|\psi_0^-|^2=(\mathrm{sech}\,x)^{p-1}e^{-|q|\theta(x)} .$$

Of the integral of this profile, 75 percent lies on the pumped side. Multiplying $H\psi=E\psi$ by $\psi^*$ and integrating by parts gives the power balance

$$\mathrm{Im}\,E=-V_2\,\frac{\int\mathrm{sech}\,x\,\tanh x\,|\psi|^2\,dx}{\int|\psi|^2\,dx}.$$

For this profile the quadrature yields 0.831, in agreement with $|q|\,\mathrm{Re}\,\kappa_0^-$ = 0.831 from (10).

The largest modal gain of the guide is therefore 82.7 cm⁻¹, while the attempt gives −82.7 cm⁻¹, equal in magnitude and opposite in sign. Over a length of 0.5 mm, the attempt predicts that guided power is multiplied by 0.016. Power launched into the omitted mode is multiplied by 62, which is larger by a factor of 3900.